# The Second-Order Douglas-Kroll-Hess Term: Commutator and Jansen-Hess Forms

## Problem

An electron in a scalar potential $V$ has the Dirac Hamiltonian

$$h=c\,\boldsymbol\alpha\cdot\mathbf p+\beta mc^2+V .$$

An operator is called even if it commutes with $\beta$ and odd if it anticommutes with $\beta$. The free-particle Foldy-Wouthuysen transformation brings $h$ to

$$H_1=\beta E_p+\mathcal E_1+O_1,\qquad E_p=\sqrt{p^2c^2+m^2c^4},$$

where $\mathcal E_1$ is even, $O_1$ is odd, and both are linear in $V$. A second unitary transformation,

$$H_2=U_1H_1U_1^\dagger,\qquad U_1=\sqrt{1+W_1^2}+W_1,$$

has an odd, anti-Hermitian generator $W_1$, chosen to remove the odd term of first order in $V$. The even term of second order is then $\tfrac12[W_1,O_1]$.

Eliminate $O_1$. Find the numbers $a$ and $b$ in

$$\tfrac12[W_1,O_1]=a\,\beta\,W_1E_pW_1+b\,\beta\,\{W_1^2,E_p\},$$

and show that the left side really is the complete even term of second order. Here $[X,Y]=XY-YX$ and $\{X,Y\}=XY+YX$.

## A tempting solution

The first-order odd part of $H_2$ is $O_1+[W_1,\beta E_p]$. Setting it to zero gives

$$O_1=\beta E_pW_1-W_1\beta E_p=\beta(E_pW_1+W_1E_p).$$

Now insert this into the two products and collect $\beta$ at the left:

$$W_1O_1=\beta(W_1E_pW_1+W_1^2E_p),\qquad O_1W_1=\beta(E_pW_1^2+W_1E_pW_1).$$

The terms $W_1E_pW_1$ cancel in the difference, and

$$\tfrac12[W_1,O_1]=\tfrac12\beta\,[W_1^2,E_p]\qquad\text{(wrong)}.$$

This does not have the requested form, since a commutator stands where an anticommutator was expected. One might blame the problem, or change the sign by hand. Hermiticity settles which side is at fault. With $W_1^\dagger=-W_1$ and $O_1^\dagger=O_1$,

$$[W_1,O_1]^\dagger=O_1W_1^\dagger-W_1^\dagger O_1=-O_1W_1+W_1O_1=[W_1,O_1],$$

so the left side is Hermitian, as a part of a Hamiltonian must be. On the right, $W_1^2$ and $E_p$ are Hermitian and commute with $\beta$, so

$$\left(\beta[W_1^2,E_p]\right)^\dagger=[E_p,W_1^2]\,\beta=-\beta[W_1^2,E_p].$$

The right side is anti-Hermitian. The two could agree only if both vanished.

## Where the fault lies

The condition on $O_1$ is correct. In it, the second term was treated properly: $-W_1\beta E_p=+\beta W_1E_p$, because $W_1\beta=-\beta W_1$. The same rule was forgotten one line later. In the product $W_1O_1$ the $\beta$ stands to the right of a $W_1$ and must pass through it:

$$W_1O_1=W_1\beta(E_pW_1+W_1E_p)=-\beta W_1(E_pW_1+W_1E_p).$$

In $O_1W_1$ the $\beta$ is already at the left, and no sign appears. One missing minus sign therefore changes a sum into a difference.

## Correct solution

### The operators

The problem takes the form of $H_1$ as given; the worked case below needs $O_1$ explicitly, so it is derived here. Define

$$R=\frac{c\,\boldsymbol\alpha\cdot\mathbf p}{E_p+mc^2},\qquad A=\sqrt{\frac{E_p+mc^2}{2E_p}},\qquad U_0=A(1+\beta R).$$

Since $(\boldsymbol\alpha\cdot\mathbf p)^2=p^2$ and $p^2c^2=E_p^2-m^2c^4$,

$$R^2=\frac{E_p-mc^2}{E_p+mc^2},\qquad 1+R^2=\frac{2E_p}{E_p+mc^2}=A^{-2}.$$

$R$ is odd, so $(\beta R)^\dagger=R\beta=-\beta R$ and $(\beta R)^2=-R^2$. Hence $U_0U_0^\dagger=A(1+\beta R)(1-\beta R)A=A^2(1+R^2)=1$.

The free Hamiltonian is $D_0=(E_p+mc^2)R+\beta mc^2$. The product $\beta R$ anticommutes with both $\beta$ and $R$, so $D_0(1-\beta R)=(1+\beta R)D_0$, and

$$U_0D_0U_0^\dagger=A^2(1+\beta R)^2D_0=A^2(1-R^2+2\beta R)D_0 .$$

With $1-R^2=2mc^2/(E_p+mc^2)$, the odd terms are $2mc^2R$ and $2\beta R\beta mc^2=-2mc^2R$, which cancel. The even terms give

$$A^2\beta\left[\frac{2m^2c^4}{E_p+mc^2}+2(E_p-mc^2)\right]=A^2\beta\,\frac{2E_p^2}{E_p+mc^2}=\beta E_p .$$

For the potential, $V$ commutes with $\beta$, and $\beta RV\beta R=-RVR$. Therefore

$$U_0VU_0^\dagger=A(V+\beta RV-\beta VR+RVR)A,$$

$$\mathcal E_1=A(V+RVR)A,\qquad O_1=\beta A[R,V]A .$$

### The generator

The square root in $U_1$ is Hermitian, and $U_1$ is unitary, as long as no eigenvalue of $W_1$ exceeds 1 in magnitude. This holds for a sufficiently weak bounded potential. To second order in $V$, $U_1=1+W_1+\tfrac12W_1^2$ and $U_1^\dagger=1-W_1+\tfrac12W_1^2$. The first-order odd part of $H_2$ vanishes if

$$O_1=[\beta E_p,W_1]=\beta\{E_p,W_1\}. \tag{1}$$

In momentum space $E_p$ is a number on each side of the kernel, so (1) reads $O_1(\mathbf p,\mathbf p')=\beta(E_p+E_{p'})W_1(\mathbf p,\mathbf p')$. Multiplying by $\beta$ gives

$$W_1(\mathbf p,\mathbf p')=\frac{\beta\,O_1(\mathbf p,\mathbf p')}{E_p+E_{p'}} .$$

The denominator is at least $2mc^2$, so it never vanishes. The generator has the assumed symmetry: the denominator is symmetric in $\mathbf p$ and $\mathbf p'$, and $(\beta O_1)^\dagger=O_1\beta=-\beta O_1$, so $W_1^\dagger=-W_1$.

### The commutator

With (1) and one passage of $\beta$ through $W_1$,

$$W_1O_1=-\beta\left(W_1E_pW_1+W_1^2E_p\right),$$

$$O_1W_1=+\beta\left(E_pW_1^2+W_1E_pW_1\right).$$

Subtracting makes the two $W_1E_pW_1$ terms add:

$$[W_1,O_1]=-\beta\left(2W_1E_pW_1+W_1^2E_p+E_pW_1^2\right).$$

Half of this is the Jansen-Hess form,

$$\boxed{\tfrac12[W_1,O_1]=-\beta\left(W_1E_pW_1+\tfrac12\{W_1^2,E_p\}\right)} \tag{2}$$

so $a=-1$ and $b=-\tfrac12$. The order of the factors matters, because $W_1$ changes the momentum and does not commute with $E_p$.

The derivation used three facts: $W_1$ is odd, $E_p$ is even, and (1) holds. Without (1) the identity fails in general: an odd operator unrelated to $W_1$ can be put in place of $O_1$, which changes the left side while the right side stays the same.

### Why this is the whole second-order even term

The second-order terms of $U_1H_1U_1^\dagger$ are

$$[W_1,\mathcal E_1]+[W_1,O_1]+\tfrac12\{W_1^2,\beta E_p\}-W_1\beta E_pW_1 .$$

The first is odd, being built from one odd and one even factor. The other three are even. In the last two, $\beta$ commutes with $W_1^2$ and anticommutes with $W_1$:

$$\tfrac12\{W_1^2,\beta E_p\}-W_1\beta E_pW_1=\beta\left(\tfrac12\{W_1^2,E_p\}+W_1E_pW_1\right)=-\tfrac12[W_1,O_1],$$

where (2) was used. The sum of the even terms is $[W_1,O_1]-\tfrac12[W_1,O_1]=\tfrac12[W_1,O_1]$. The factor one half is thus what remains after the transformed $\beta E_p$ has cancelled half of the transformed $O_1$.

The choice $U_1=\exp(W_1)$ has the same expansion through second order and gives the same term. The odd remainder $[W_1,\mathcal E_1]$ is removed by a further transformation with a generator of second order. That step changes the even part by half a commutator of two second-order operators, which is of fourth order.

## The sign in the electronic block

The minus sign in (2) may suggest an energy lowering. The blocks show the opposite for the diagonal elements. Write

$$W_1=\begin{pmatrix}0&w\\-w^\dagger&0\end{pmatrix},\qquad E_p=\begin{pmatrix}e&0\\0&e\end{pmatrix},$$

and let $o$ be the upper-right block of $O_1$. The upper-left block of $W_1E_pW_1$ is $-wew^\dagger$, and that of $W_1^2$ is $-ww^\dagger$. With $\beta=+1$ there, the electronic block of (2) is

$$+\left(wew^\dagger+\tfrac12\{ww^\dagger,e\}\right). \tag{3}$$

Let $i$ and $k$ label momentum and spin. From (1), $w_{ik}=o_{ik}/(e_i+e_k)$. The diagonal elements of (3) are

$$\sum_k|w_{ik}|^2e_k+e_i\sum_k|w_{ik}|^2=\sum_k\frac{|o_{ik}|^2}{e_i+e_k}\ge0 .$$

This is second-order perturbation theory for a positive-energy state coupled to negative-energy states: the energy difference is $e_i-(-e_k)=e_i+e_k$, and the lower states push the upper one up. A non-negative diagonal does not by itself make the whole operator positive.

### Low-momentum limit

If all relevant momenta are small compared with $mc$, then $E_p\approx mc^2$, $A\approx1$ and $R\approx\boldsymbol\alpha\cdot\mathbf p/(2mc)$. The generator becomes

$$W_1\approx\frac{[R,V]}{2mc^2}=\frac{-i\hbar\,\boldsymbol\alpha\cdot\nabla V}{4m^2c^3},\qquad W_1^2\approx-\frac{\hbar^2|\nabla V|^2}{16m^4c^6}.$$

Both terms in the bracket of (2) tend to $mc^2W_1^2$, so

$$\tfrac12[W_1,O_1]\approx-2mc^2\beta W_1^2=\beta\,\frac{\hbar^2|\nabla V|^2}{8m^3c^4}.$$

The electronic term is repulsive and grows with the square of the force. For a point nucleus $|\nabla V|^2\propto r^{-4}$, and the expectation value in a state with finite density at the nucleus contains $\int r^2r^{-4}\,dr$, which diverges at small $r$. Close to the nucleus the assumption of small momenta fails, so the low-momentum form cannot be used there. More generally, for unbounded operators (2) is to be read on states for which all the products exist; in a finite set of momenta this question does not arise.

## Three further sign traps

**A Hermitian generator.** If $\beta$ is left out of the kernel, one works with $K=\beta W_1$, whose kernel is $O_1(\mathbf p,\mathbf p')/(E_p+E_{p'})$. It is Hermitian, and $W_1=\beta K$. Then

$$W_1E_pW_1=\beta KE_p\beta K=-KE_pK,\qquad W_1^2=-K^2,$$

and (2) becomes $+\beta\left(KE_pK+\tfrac12\{K^2,E_p\}\right)$. Combining $K$ with the minus sign of (2) gives a correction of the wrong sign.

**The opposite order of the transformation.** With $H_2=U_1^\dagger H_1U_1$ the generator that removes $O_1$ is the negative of the one above. The right side of (2) is quadratic in the generator and stays as it is, but it now equals $\tfrac12[O_1,W_1]$.

**The rest energy.** Subtracting the constant $mc^2$ from $H_1$ is harmless, since a constant commutes with $U_1$. Replacing $E_p$ by $E_p-mc^2$ inside (2) is a different act. It changes the form by

$$-\beta\left(-mc^2W_1^2-mc^2W_1^2\right)=2mc^2\beta W_1^2 .$$

In the low-momentum limit this cancels the leading term completely.

## A case that can be followed by hand

Let the electron have two allowed momenta along $z$, with $cp_1=0$ and $cp_2=0.75\,mc^2=383.249$ keV. The model potential has $V_{11}=V_{22}=-30$ keV and $V_{12}=V_{21}=-20$ keV. For momenta along $z$ the two spin directions separate, and for one of them every block is a $2\times2$ matrix.

The energies are $E_1=510.999$ keV and $E_2=638.749$ keV, with the sum $1149.748$ keV. Then

$$R_1=0,\quad R_2=\frac{383.249}{1149.748}=0.33333,\quad A_1=1,\quad A_2=\sqrt{\frac{1149.748}{2\times638.749}}=0.94868 .$$

The upper-right block of $O_1$ has zero diagonal, because $R$ commutes with the diagonal part of $V$. Its other elements are

$$o_{12}=A_1(R_1-R_2)V_{12}A_2=(-0.33333)(-20)(0.94868)=6.3246\ \text{keV},$$

and $o_{21}=-o_{12}$. The generator is small:

$$w_{12}=\frac{6.3246}{1149.748}=0.0055008,\qquad w_{21}=-w_{12}.$$

For the first diagonal element of (3),

$$(wew^\dagger)_{11}=w_{12}^2E_2=0.01933\ \text{keV},\qquad \tfrac12\{ww^\dagger,e\}_{11}=w_{12}^2E_1=0.01546\ \text{keV}.$$

For the second element the two values are interchanged. The off-diagonal elements vanish, so the electronic correction is $0.03479$ keV, or $5.574\times10^{-18}$ J, times the unit matrix. Directly from the coupling, $o_{12}^2/(E_1+E_2)=40.000/1149.748=0.03479$ keV.

The wrong formula $\tfrac12\beta[W_1^2,E_p]$ gives zero here, since $ww^\dagger$ is a multiple of the unit matrix. Using $E_p-mc^2$ in the form gives $0.00387$ keV, one ninth of the correct value, which is the ratio $(E_1+E_2-2mc^2)/(E_1+E_2)$.

The lowest electronic energy, measured from $mc^2$, compares as follows with the eigenvalue of the full Dirac matrix in the same two momenta:

| Treatment | Energy (keV) | Error (keV) |
|---|---:|---:|
| Dirac matrix | −32.72329 | reference |
| First order | −32.75845 | −0.03516 |
| With (2) | −32.72366 | −0.00037 |
| With (2), sign reversed | −32.79324 | −0.06995 |

"First order" means the lowest eigenvalue of the electronic block of $\beta E_p+\mathcal E_1$. The correction (2) removes about 99 % of its error. The reversed sign nearly doubles it.

The small remainder can be traced. The third-order even term comes from $\mathcal E_1$ and is

$$\tfrac12\{W_1^2,\mathcal E_1\}-W_1\mathcal E_1W_1 .$$

In this case $\mathcal E_1$ has the same matrix $\varepsilon$ in both diagonal blocks. It has equal diagonal elements of $-30$ keV, because $A_i^2(1+R_i^2)=1$, and the off-diagonal element $\varepsilon_{12}=A_1A_2V_{12}=-18.974$ keV. The electronic block of the third-order term is $w\varepsilon w^\dagger-\tfrac12\{ww^\dagger,\varepsilon\}$. Its diagonal is zero, and its off-diagonal element is $-2w_{12}^2\varepsilon_{12}=+0.00115$ keV.

The first-order electronic matrix has half the diagonal difference equal to $63.875$ keV. The two components of its lowest state have twice their product equal to $18.974/\sqrt{63.875^2+18.974^2}=0.285$. The shift from this term is therefore about $0.285\times0.00115=0.00033$ keV upward, which accounts for most of the missing $0.00037$ keV. Because the diagonal of the term vanishes, it acts only through the mixing factor $0.285$, which is itself of first order in $V$. In this model the shift, and the whole error left by (2), is therefore of fourth order in $V$. The remaining $0.00004$ keV is the fourth-order even term, which comes mainly from removing $[W_1,\mathcal E_1]$.

## A wider check

With two momenta $W_1^2$ is a multiple of the unit matrix and commutes with $E_p$, so that case does not test the order of these two factors in (2). A harder case is a set of 27 plane waves in a periodic cube of edge 4.0 pm, with two Gaussian wells of width 0.6 pm and depths 200 and 100 keV. With four Dirac components the matrices have dimension 108. The two sides of (2) agree there to rounding error. The second-order even part extracted numerically from $U_1H_1U_1^\dagger$ also agrees with (2), with a relative difference of about $10^{-8}$ for the square-root form of $U_1$ and $10^{-9}$ for the exponential.

Halving a weak potential, from 4 % to 2 % of the depths above, shows the order in $V$ of the error in the lowest electronic energy. The measured exponents are 2.02 without the correction, 3.08 with it, and 2.02 with its sign reversed. This is as expected: the correct term leaves an error of third order, while the wrong sign leaves twice the missing second-order term. At full strength the three errors relative to the Dirac matrix are $-0.164$, $-0.003$ and $-0.324$ keV.

Both momentum sets are small models. The errors quoted measure the decoupling of electronic and negative-energy states within each set, and say nothing about convergence with the number of momenta. The 27-wave values are not converged: with 125 plane waves the Dirac energy moves from $-27.74$ to $-29.50$ keV and the three errors become $-0.215$, $-0.0002$ and $-0.430$ keV, while the orders in $V$ stay 2, 3 and 2. The remaining values are in the numerical output.

## Computed values

```
TWO-MOMENTUM EXAMPLE
rest energy mc2 = 510.9990 keV
cp of momentum 2 = 383.2492 keV
V11 = V22 = -30.0 keV, V12 = -20.0 keV
E_1 = 510.9990 keV, E_2 = 638.7487 keV
R_1 = 0.000000, R_2 = 0.333333
A_1 = 1.000000, A_2 = 0.948683
o_12 = 6.324555 keV, o_21 = -6.324555 keV
w_12 = 0.00550082, w_21 = -0.00550082
(w e w^T)_11 = 0.019328 keV
(w e w^T)_22 = 0.015462 keV
half anticommutator_11 = 0.015462 keV
half anticommutator_22 = 0.019328 keV
Jansen-Hess sum_11 = 0.034790 keV
half commutator, electronic 11 = 0.034790 keV
half commutator, electronic 22 = 0.034790 keV
half commutator, lower block 11 = -0.034790 keV
the electronic 11 element in joule = 5.5740e-18 J
form with E - mc2 (wrong), 11 = 0.003866 keV
lowest electronic energy minus mc2:
  Dirac matrix: -32.723289 keV
  first order: -32.758448 keV
  second order: -32.723657 keV
  wrong sign: -32.793238 keV
error against the Dirac matrix:
  first order: -0.035159 keV
  second order: -0.000369 keV
  wrong sign: -0.069949 keV
27 PLANE WAVES, TWO GAUSSIAN WELLS
box edge = 4.0 pm, well width = 0.6 pm
well depths = 200 keV and 100 keV
matrix dimension = 108
relative residual of the identity = 2.4e-16
residual, square-root unitary = 1.5e-08
residual, exponential unitary = 1.2e-09
error order in V, first order = 2.022
error order in V, second order = 3.076
error order in V, wrong sign = 2.022
full-strength Dirac energy minus mc2 = -27.74468 keV
full-strength error, first order = -0.16350 keV
full-strength error, second order = -0.00283 keV
full-strength error, wrong sign = -0.32443 keV
```
